# Off-shell two-phonon scattering below the LO emission threshold, part 2

An electron in an otherwise empty parabolic band, too slow to emit an LO phonon, can absorb one phonon and emit another. The one-phonon Boltzmann equation already contains real absorption followed by real emission. We seek the off-shell remainder, a correction of either sign.

Units are $\hbar=2m=\omega=1$, with $\omega$ the LO angular frequency. The electron has momentum $k$ and energy $E=\varepsilon_k=k^2<1$; $N$ is the phonon occupation. The Fröhlich coupling is $|g_q|^2=4\pi\alpha/(q^2\Omega)$, with $\Omega$ the crystal volume. $P$ denotes a principal value and $\mathrm{Fp}\,D^{-2}=\mathrm{Re}\,(D+i0)^{-2}$ a finite part. For an intermediate state with mismatch $D$ and decay rate $\Gamma=2\gamma$,

$$\frac1{D^2+\Gamma^2/4}=\frac{2\pi}{\Gamma}\,\delta(D)+\mathrm{Fp}\,\frac1{D^2}+O(\Gamma).\tag{1}$$

The peak, of area $\pi/\gamma$, is the sequential process. The two-loop self-energy is

$$\Sigma_4=\sum_{\mathbf q\mathbf q'ss'}n_sn_{s'}|g_q|^2|g_{q'}|^2\,G_1(E-s)\,G_2(E-s-s')\,[\,G_1(E-s)+G_3(E-s')\,].\tag{2}$$

Here $G_{\mathbf p}(z)=1/(z-\varepsilon_p+i0)$, and $s=\pm1$ means emission or absorption first, with $n_+=N+1$, $n_-=N$. States 1, 2, 3 lie under the first, both and second phonon lines. The $G_1^2G_2$ term is the rainbow; the two-phonon cut makes state 2 real. For one absorption ($\mathbf q$) and one emission ($\mathbf q'$), ending at $\mathbf k'=\mathbf k+\mathbf q-\mathbf q'$, it gives

$$\Gamma_2=2\pi N(N+1)\sum_{\mathbf q\mathbf q'}|g_qg_{q'}|^2\left(\frac1{D_1}+\frac1{D_2}\right)^2\delta(E-\varepsilon_{k'}),\tag{3}$$

with $D_1=E+1-|\mathbf k+\mathbf q|^2$, $D_2=E-1-|\mathbf k-\mathbf q'|^2$, and $1/D_1^2$ read as a finite part.

In a weak field, $F$ is the amplitude of the distribution change, $W$ the one-phonon rate and $\theta$ the scattering angle:

$$\sum_{\mathbf k'}W_{\mathbf k\to\mathbf k'}\,[F(k)-\cos\theta\,F(k')]=v_k,\qquad v_k=2k.\tag{4}$$

This couples the rungs $E,E+1,\dots$. Let $a=\sqrt{1+k^2}$, $b=\sqrt{1-k^2}$, $L(p,k)=\ln|(p+k)/(p-k)|$ and $M(p,k)=(p^2+k^2)L/(2pk)-1$. One-phonon absorption has rate $\Gamma_{\rm abs}=\alpha NL(a,k)/k$ and sequential momentum relaxation $\Gamma_{\rm seq}=\Gamma_{\rm abs}(1-M^2/L^2)$ at $p=a$. With $\mathbf p=\mathbf k+\mathbf q$,

$$\sum_{\mathbf q}|g_q|^2f(p)=\frac{4\pi\alpha}{(2\pi)^3}\int_0^\infty p^2dp\,f(p)\,2\pi\,\frac{L(p,k)}{pk}=\frac{\alpha}{\pi k}\int_0^\infty p\,L(p,k)f(p)\,dp.\tag{6}$$

Then $\Gamma_2=\alpha^2N(N+1)(V+R+X)$, where $X$ is the interference term and

$$V=\frac1{\pi k}\int_0^\infty\frac{L^2\,dp}{(p^2+b^2)^2},\qquad R=\frac1{\pi k}\,\mathrm{Fp}\!\int_0^\infty\frac{L^2\,dp}{(a^2-p^2)^2}.$$

For momentum relaxation, $L^2$ in $V$ and $R$ becomes $L^2-M^2$. A direct four-dimensional integration at $E=0.5$ confirmed the reduced integrals.

### A closed form for the resonant part

The integral $R$ can be done by continuing the logarithm. Just above the real axis, $\ln[(p+k)/(p-k)]$ equals $L(p,k)-i\pi$ for $|p|<k$ and $L(p,k)$ elsewhere. It has no singularity in the upper half-plane and falls as $1/p$. The integral of its square over $(a^2-p^2)^2$, taken just above the axis, therefore vanishes. Near $p=\pm a$ the squared logarithm is real, so the poles add nothing to the real part beyond the finite part. The real part of the square is $L^2-\pi^2$ for $|p|<k$, and therefore

$$\mathrm{Fp}\!\int_{-\infty}^{\infty}\frac{L^2\,dp}{(a^2-p^2)^2}=\pi^2\int_{-k}^{k}\frac{dp}{(a^2-p^2)^2}=\pi^2\left[\frac k{a^2}+\frac{L(a,k)}{2a^3}\right],$$

where $a^2-k^2=1$ was used. Half of this, divided by $\pi k$, is

$$R=\frac{\pi}{2a^2}\left[1+\frac{L(a,k)}{2ak}\right].\tag{8}$$

Thus $R$ is positive and finite throughout $0<E\le1$, although a finite part could have been negative.

### The low-energy limit

For a soft phonon, $q\to0$, the mismatches tend to $D_1=1$ and $D_2=-1$. The two amplitudes cancel, so $V$ and $R$ taken without $X$ overstate the rate.

The limit $k\to0$ shows what survives. For fixed intermediate momentum $p$, both phonons have momentum of magnitude $p$, and the amplitude is

$$\frac1{1-p^2}-\frac1{1+p^2}=\frac{2p^2}{1-p^4}.$$

The final shell gives $\int d^3k'\,\delta(k^2-k'^2)=2\pi k$. The constants $2\pi(4\pi)^2/(2\pi)^6=1/(2\pi^3)$ then lead to

$$V+R+X\to\frac{1}{2\pi^3}\,2\pi k\cdot4\pi\cdot4I=\frac{16k}{\pi}I,\qquad I=\mathrm{Fp}\!\int_0^\infty\frac{p^2\,dp}{(1-p^4)^2}.$$

To find $I$, note that $p^4/(1-p^4)$ has derivative $4p^3/(1-p^4)^2$. Integrating by parts against $1/(4p)$, with vanishing end terms,

$$I=\frac14P\!\int_0^\infty\frac{p^2\,dp}{1-p^4}=\frac18P\!\int_0^\infty\left[\frac1{1-p^2}-\frac1{1+p^2}\right]dp=\frac18\left(0-\frac\pi2\right)=-\frac\pi{16}.$$

Therefore $V+R+X\to-k$. Direct evaluation at $k=0.05$ gives $-1.01\,k$. The off-shell part slightly reduces the scattering of slow electrons. The negative sign is acceptable because the larger one-phonon rate has already been counted.

### The threshold limit

As $E\to1$, $b\to0$, and virtual emission leaves an electron of small momentum almost on shell. For $p\ll k$, $L\simeq2p/k$, and the singular part of $V$ is

$$V\simeq\frac{4}{\pi k^3}\int_0^\infty\frac{p^2\,dp}{(p^2+b^2)^2}=\frac4{\pi k^3}\,\frac{\pi}{4b}=\frac{1}{k^3b}\to\frac1{\sqrt{1-E}}.\tag{9}$$

The increase of $V$ between $1-E=4\times10^{-4}$ and $10^{-4}$ is 1.0001 times the increase of $1/\sqrt{1-E}$. In $X$ the small denominator appears once, as $d^3p/(p^2+b^2)$, which is integrable at $b=0$. Between $1-E=0.04$ and 0.01, $R+X$ changed by less than a fifth of the increase in $V$.

Near threshold the process is direct: the electron virtually emits a phonon, and the slow virtual electron absorbs a thermal one. No real one-phonon emission is possible at this energy.

### The accompanying loss from the one-phonon rate

The virtual phonon that enables this process also changes the electron state. The weight of its one-phonon cloud is, by (6),

$$w=(N+1)\frac{\alpha}{\pi k}\int_0^\infty\frac{p\,L\,dp}{(p^2+b^2)^2}.$$

Integrate by parts, using $p/(p^2+b^2)^2=-\tfrac12\,d[1/(p^2+b^2)]/dp$ and $dL/dp=-2k/(p^2-k^2)$. Since $k^2+b^2=1$,

$$\int_0^\infty\frac{pL\,dp}{(p^2+b^2)^2}=-k\,P\!\int_0^\infty\left[\frac1{p^2-k^2}-\frac1{p^2+b^2}\right]dp=\frac{\pi k}{2b}.$$

The first term vanishes as a principal value. Hence

$$w=\frac{\alpha(N+1)}{2\sqrt{1-E}}.\tag{10}$$

The absorption counterpart, with $b^2$ replaced by $-a^2$, contains two vanishing principal values and contributes nothing.

The energy derivative of the real one-loop self-energy is $-w$. The quasiparticle pole therefore has strength $1/(1+w)\simeq1-w$, and the one-phonon rate falls by the fraction $w$. This loss has the same order in $\alpha$ as the off-shell gain. Other corrections to the one-phonon exit, from the vertex and from level shifts, are also of this order and are not evaluated here. Equation (3) is thus the two-phonon part of the correction, not the complete correction.

At threshold the gain in momentum relaxation tends to $\alpha^2N(N+1)/b$, because a slow intermediate electron scatters almost isotropically. At $k=1$, $L=1.763$ and $M=0.870$, so $\Gamma_{\rm seq}=1.33\,\alpha N$ and the loss is $w\Gamma_{\rm seq}=0.67\,\alpha^2N(N+1)/b$. The ratio of gain to loss therefore tends to 1.5 at threshold. The approach is slow: the ratio is 1.08 at $1-E=10^{-2}$ and 1.36 at $10^{-3}$. This matters in the example below.

### Numbers in the regime of GaAs

Take rough values typical of GaAs: mass $0.067\,m_e$, LO energy 36 meV, dielectric constants 10.9 and 12.9, and 300 K. With the Rydberg energy 13.606 eV,

$$\alpha=\left(\frac1{10.9}-\frac1{12.9}\right)\sqrt{\frac{13.606\times0.067}{0.036}}=0.0716,\qquad N=\frac1{e^{36/25.85}-1}=0.331.$$

The LO angular frequency is 54.69 rad/ps, so the unit of the off-shell rate is

$$\alpha^2N(N+1)\omega=0.0716^2\times0.3306\times1.3306\times54.69\simeq0.123\ \mathrm{ps^{-1}}.$$

At 18 meV, $E=0.5$ and (8) gives $R=1.84$, or 0.227 ps$^{-1}$. With $V$ at 0.304 and $X$ at $-0.611$ ps$^{-1}$, the sum is $-0.08$ ps$^{-1}$, against a one-phonon absorption rate of 2.41 ps$^{-1}$. At 34.2 meV the sum is $+0.28$ ps$^{-1}$ against 2.29 ps$^{-1}$, or 12%. The full set of energies is in the numerical output.

For momentum relaxation, the off-shell part is between about $-1.9$% and $-3.4$% of the sequential rate from 3.6 to 25.2 meV. It is $+5$% at 32.4 meV and $+14$% at 34.2 meV. Off-shell scattering therefore matters in the upper part of the window below threshold, and is a small reduction in the rest.

The cloud weight at 34.2 meV is $0.0716\times1.331/(2\sqrt{0.05})=0.21$. The loss of 21% there exceeds the off-shell gain of 14%. At $1-E=10^{-2}$, where the gain barely exceeds the loss, (10) gives $w=0.48$, and at $10^{-3}$ it would give $w=1.5$. Where the gain clearly wins, this perturbation theory is therefore no longer reliable for GaAs at 300 K. There is a second limit. A rate of 2.29 ps$^{-1}$ corresponds to a level width of 1.5 meV, and 34.2 meV lies only 1.8 meV below threshold. The last table entry indicates size rather than a precise value.

### Mobility, and what the model omits

The solution $F$ of (4) gives the mobility $\mu=(e/k_BT)\langle vF\rangle/3$, with a Maxwell average over the band. One-phonon polar scattering alone gives 9700 cm²/Vs. At the same temperature and parameters, adding the off-shell relaxation rate below threshold changes this by about $-1$%. The sign comes from the energies closest to threshold, where the rate grows as $1/\sqrt{1-E}$ and $w$ is not small. Keeping the off-shell rate only for $E<0.9$ changes the mobility by about $+0.8$% instead.

Reducing the one-phonon and off-shell rates of the lowest rung by $1/(1+w)$ as well gives about 10300 cm²/Vs, 6% above the one-phonon value. This is an estimate, since the vertex and level-shift terms are missing and the average includes energies where $w$ is not small. The calculation does not settle the sign of the complete correction to the mobility.

Real, fairly pure GaAs has a room-temperature electron mobility of very roughly 8000 cm²/Vs. The model lies above this, as one with polar scattering alone may be expected to do. At 32.4 meV, acoustic phonons would add about 0.15 ps$^{-1}$, for a deformation potential of 7 eV and an elastic constant of 140 GPa. That is 8% of the sequential relaxation rate, larger than the off-shell part there. Band nonparabolicity raises the mass by about 4% at this energy and by about 8% at the energy reached by absorption. The polaron mass shift is $\alpha/6\simeq1$% at the band bottom at zero temperature and $\alpha(N+1)/6=1.6$% at 300 K, but it grows toward threshold. The slope of the one-loop energy against $k^2$ corresponds to a mass increase of about 11% at 32.4 meV, and the state at 34.2 meV is lowered by about 1.3 meV relative to the band bottom, comparable with its distance from threshold. At $10^{16}$ cm$^{-3}$ the measures of degeneracy and screening are 2.3% and 1.5%. They are proportional to density, so at $10^{17}$ cm$^{-3}$ they are 23% and 15%, and the empty-band, unscreened model needs revision. The donors that supply such densities also scatter electrons, and this is omitted. At $10^{16}$ cm$^{-3}$ without compensation, a Brooks–Herring estimate gives about 0.4 ps$^{-1}$ at 32.4 meV, four times the off-shell part, and lowers the mobility to about 8100 cm²/Vs. The width of the level reached by absorption is 16% of the LO energy, so the $O(\Gamma)$ terms dropped in (1) are not negligible. Because $V$, $R$ and $X$ nearly cancel, keeping the width in $1/D_1$ has a visible effect on their sum. With the squared modulus and the peak $\pi/\gamma$ removed, the total off-shell rate moves by up to about 0.02 ps$^{-1}$ at the energies listed from 3.6 to 32.4 meV, and at 25.2 meV the shift is more than a third of the sum itself. With the width placed in the retarded square instead, the shift stays below 0.01 ps$^{-1}$.

Double absorption needs a separate remark, because its computed contribution without interference is 0.000 ps$^{-1}$. This is a cancellation. The final momentum is $K=\sqrt{k^2+2}>a$, and $L^2$ in $R$ becomes $L(p,k)L(p,K)$. The continued second logarithm now has imaginary part $-\pi$ at $p=\pm a$. It multiplies the imaginary part $\pi\delta'(x)$ of the double pole $(x+i0)^{-2}$, with $x=p\mp a$, and gives a real term. Moved to the right-hand side of the equation for the finite part, the two poles together contribute

$$-\pi\cdot2\,\frac{d}{dp}\left[\frac{-\pi L(p,k)}{(p+a)^2}\right]_{p=a}=-\pi^2\left[\frac k{a^2}+\frac{L(a,k)}{2a^3}\right],$$

where $dL/dp=-2k$ at $p=a$. This cancels the contribution from $|p|<k$ found above. The zero applies to the rainbow part of the total rate. The interference of the two absorption orders is not included in the table, and it need not be small. The two-phonon cut of (2) gives it a value of about $-0.1$ ps$^{-1}$ across the window, comparable with the off-shell sum for the process treated here. Part of this comes from phonon pairs for which both intermediate states are real, and the value depends on how these are assigned: with a squared modulus in place of the retarded product, the interference is close to zero. The results above therefore describe one absorption combined with one emission, not all two-phonon processes.

## Table of computed values

```
mass 0.067 m_e; LO energy 36.0 meV; T 300 K
dielectric constants: high-freq 10.9, static 12.9
Froehlich alpha = 0.0716; occupation N = 0.3306
LO angular frequency = 54.69 rad/ps; kT = 25.85 meV
Total rates in 1/ps (1ph = one-phonon absorption):
E(meV)   1ph      V       R       X     V+R+X
  3.6   2.547   0.310   0.341  -0.698  -0.046
 10.8   2.474   0.293   0.274  -0.645  -0.078
 18.0   2.410   0.304   0.227  -0.611  -0.079
 25.2   2.354   0.346   0.193  -0.584  -0.044
 32.4   2.304   0.508   0.168  -0.560   0.116
 34.2   2.293   0.671   0.162  -0.554   0.280
Momentum relaxation in 1/ps; w = cloud weight:
E(meV)  sequential  off-shell  ratio(%)  w(%)
  3.6      2.443     -0.045     -1.85    5.02
 10.8      2.211     -0.070     -3.18    5.69
 18.0      2.033     -0.068     -3.33    6.73
 25.2      1.892     -0.038     -2.00    8.69
 32.4      1.776      0.093      5.25   15.06
 34.2      1.751      0.237     13.55   21.30
mobility, one-phonon only = 9702 cm2/Vs
  plus off-shell channel = 9631 cm2/Vs (-0.73 %)
  plus cloud depletion = 10285 cm2/Vs (+6.01 %)
low-energy limit (V+R+X)/k at k=0.05: -1.0100
threshold growth coefficient of V: 1.0001
4D integral / reduced integrals: 0.9999
Neglected effects, at E = 32.4 meV where E enters:
double absorption, no interference: 0.000 1/ps
acoustic inputs: 7 eV, 140 GPa; rate 0.147 1/ps
nonparabolicity (gap 1.42 eV): 1.99 %
polaron mass shift alpha/6: 1.19 %
electron density assumed: 1.0e+16 cm^-3
degeneracy, density / band-edge density: 2.30 %
screening, (plasma/LO frequency)^2: 1.46 %
intermediate level width / LO energy: 15.53 %
```
